# Stable phonon kernels and a logarithmic grid for the SCDFT gap equation: test program

```python
# SCDFT gap equation, Lueders-Marques kernels, constant DOS N on |xi|<L, Einstein modes:
#   (1+Z) D(xi) = int_0^L dxi' V(xi,xi') tanh(E'/2T)/E' D(xi'),  E = sqrt(xi^2+D^2),
#   V = -N K = sum lam*w*kappa(x,y,w) - mu,  Z = sum 4*lam*w*int zeta(x,y,w) dy,
#   x = xi/2T, y = xi'/2T, w = Omega/2T, s(u) = sinh(u)/u, sigma_m(u) = exp(-u) s^(m)(u).
# Under test: the scaled/series kernels equal the textbook forms and, with the f'(xi) term
# added to zeta, the Matsubara sums; on the test integrals the log grid of step h converges
# as exp(-pi^2/h)+O(h^4), up to prefactors; Tc and gap are right. In the gap equation the
# poles of kappa add an error that can decay more slowly in 1/h than exp(-pi^2/h).
import numpy as np, mpmath as mp, sympy as sp
from math import factorial
from scipy.optimize import brentq, root
from scipy.constants import k as kB, e as qe
DEL, NT = 0.1, 5
om = lambda u: -np.expm1(-2*u)
op = lambda u: 1 + np.exp(-2*u)
sech = lambda a: 2*np.exp(-np.abs(a))/op(np.abs(a))
sig0 = lambda u: np.where(u < 1e-8, 1 - u, om(u)/(2*np.maximum(u, 1e-8)))
arr = lambda *v: np.array(v, float)

def sigma(M, u):
    out = np.empty((M+1, u.size)); sm = u <= 20; us, ul = u[sm], u[~sm]
    t = np.empty((91, us.size)); t[0] = np.exp(-us)
    for j in range(1, 91): t[j] = t[j-1]*us/j
    mj = np.arange(M+1)[:, None] + np.arange(91)[None, :]
    out[:, sm] = ((mj % 2 == 0)/(mj + 1.0)) @ t
    r = om(ul)/(2*ul); out[0, ~sm] = r
    for m in range(1, M+1):
        r = ((op(ul) if m % 2 else om(ul))/2 - m*r)/ul; out[m, ~sm] = r
    return out
coef = lambda x: np.array([x**(2*k)/factorial(2*k+1) for k in range(NT)])/(sig0(x)*np.exp(x))

def kappa(x, y, w):
    K = np.empty((x.size, y.size)); sx, sy = x < DEL, y < DEL; mw = om(w)
    mom = lambda v: 2*(sigma(9, v+w)[1::2] + np.sign(v-w)*sigma(9, abs(v-w))[1::2]
                       * np.exp(-2*np.minimum(v, w)))/(om(v)*mw)
    X, Y = x[~sx][:, None], y[~sy][None, :]; E = lambda a, b: np.exp(-2*np.minimum(a, b))
    K[np.ix_(~sx, ~sy)] = 2*(sig0(X+Y+w) + sig0(abs(X+Y-w))*E(X+Y, w) - sig0(abs(X-Y+w))*E(Y, X+w)
                             - sig0(abs(X-Y-w))*E(X, Y+w))/(om(X)*om(Y)*mw)
    K[np.ix_(~sx, sy)] = mom(x[~sx]).T @ coef(y[sy])
    K[np.ix_(sx, ~sy)] = coef(x[sx]).T @ mom(y[~sy])
    sw = sigma(18, arr(w))[:, 0]
    H = np.array([[2*sw[2*j+2*k+2]/mw for k in range(NT)] for j in range(NT)])
    K[np.ix_(sx, sy)] = coef(x[sx]).T @ H @ coef(y[sy])
    return K

def zeta(x, y, w):
    Z = np.empty((x.size, y.size)); sx = x < DEL; mw = om(w); v = x[sx]
    sg = np.where(np.arange(11)[:, None] % 2 == 1, np.sign(w-y)[None, :], 1.0)
    mu_ = 2*(sigma(10, y+w) + sg*sigma(10, abs(w-y))*np.exp(-2*np.minimum(y, w)))/(mw*op(y))
    ce = np.array([v**(2*k)/factorial(2*k) for k in range(NT)]); a_ = coef(v)
    Z[sx] = ((2*np.cosh(v)*sech(w+v)*sech(w-v))[:, None]*(ce.T @ mu_[0:10:2])
             + (np.tanh(w+v)+np.tanh(w-v))[:, None]*(a_.T @ mu_[1:10:2]) - 2*(a_.T @ mu_[2:11:2]))/8
    X, Y = np.meshgrid(x[~sx], y, indexing='ij'); tot = np.zeros_like(X)
    for a, b, ex in ((X+w, Y, np.minimum(Y, X+w)), (X+w, -Y, 0*X),
                     (X-w, Y, np.minimum(X, Y+w)), (X-w, -Y, np.minimum(w, X+Y))):
        u = b - a; au = abs(u); nr = au < 1; us = np.where(nr, 1.0, u); g = np.exp(-2*ex)/op(Y)
        r = 8*np.exp(-abs(a)-X-w)/(us*op(abs(a))) - 4*np.sign(u)*om(au)*g/us**2
        s = sigma(1, au[nr])
        r[nr] = 8*(np.sign(u[nr])*s[1] + np.tanh(a[nr])*s[0])*g[nr]
        tot += r
    Z[~sx] = tot/(16*mw*om(X))
    return Z

def zeta_ss(x, y, w):   # full Sham-Schlueter kernel: adds the f'(xi) term; the subtracted exponent in td loses digits at very large y
    td = lambda a, b: 4*sig0(abs(a-b))*np.exp(abs(a-b)-abs(a)-abs(b))/(op(abs(a))*op(abs(b)))
    X, Y = x[:, None], y[None, :]
    d = td(Y, X-w) - td(Y, X+w) + td(-Y, X-w) - td(-Y, X+w)
    return zeta(x, y, w) + sech(X)**2*d/(16*np.tanh(X))

def textbook(x, y, w, lib):   # I and J forms with beta = 2
    f = lambda a: 1/(lib.exp(2*a) + 1); n = 1/(lib.exp(2*w) - 1)
    I = lambda b: f(x)*f(b)*n*((lib.exp(2*x)-lib.exp(2*(b+w)))/(x-b-w) - (lib.exp(2*b)-lib.exp(2*(x+w)))/(x-b+w))
    d2 = lambda a, b: ((f(b)-f(a))/(a-b) - 2*f(a)*f(-a))/(a-b)
    P = lambda b: (n+f(x))*d2(x-w, b) + (1+n-f(x))*d2(x+w, b)
    return -(I(y)-I(-y))/(lib.tanh(x)*lib.tanh(y)), (P(y)+P(-y))/(4*lib.tanh(x))
mp.mp.dps = 160
exact = lambda x, y, w: [float(v) for v in textbook(mp.mpf(x)+mp.mpf('1e-30'), mp.mpf(y)+mp.mpf('3e-30'), mp.mpf(w), mp)]
stable = lambda x, y, w: (kappa(arr(x), arr(y), w)[0, 0], zeta(arr(x), arr(y), w)[0, 0])

# Nambu algebra
a, xi_, D_, s0, s3, s1 = sp.symbols('a xi D s0 s3 s1')
t1, t3, one = sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[1, 0], [0, -1]]), sp.eye(2)
M_ = a*one + xi_*t3 + D_*t1
assert sp.expand((t1*M_*(s0*one+s3*t3+s1*t1)*M_).trace()/2 - (2*a*D_*s0+2*xi_*D_*s3+(a**2-xi_**2+D_**2)*s1)) == 0
assert (t3*M_*t3 - (a*one + xi_*t3 - D_*t1)).is_zero_matrix
# double Matsubara sums
nu = np.pi*(np.arange(-1000, 1000) + 0.5); em = 0
for x, y, w in ((0.7, 1.9, 1.2), (0.05, 2., 3.), (0.03, 0.06, 1.5), (4., 1., 2.5)):
    B = w/((nu[:, None]-nu[None, :])**2 + w*w)
    kM = x*y/(np.tanh(x)*np.tanh(y))*(1/(nu**2+x*x)) @ B @ (1/(nu**2+y*y))
    zM = x/(2*np.tanh(x))*(nu/(nu**2+x*x)**2) @ B @ (nu/(nu**2+y*y))
    em = max(em, abs(stable(x, y, w)[0]/kM-1), abs(zeta_ss(arr(x), arr(y), w)[0, 0]/zM-1))
assert em < 1e-6   # truncation of the sums
print(f"max rel. deviation from Matsubara sums: {em:.1e}")
# 160-digit textbook forms, singular points included
pts = [0, 1e-9, 1e-3, 0.0999, 0.1001, 0.7, 3., 19.5, 40., 3000.]; ek = ez = 0; npt = 0
for w in (0.3, 1.5, 12., 60.):
    for x in pts:
        for y in pts + [x+w, abs(x-w), x+w+1e-6, x+w+0.999, x+w+1.001]:
            (kr, zr), (ks, zs) = exact(x, y, w), stable(float(x), float(y), w)
            assert kr > 0 and zr > 0
            ek, ez, npt = max(ek, abs(ks/kr-1)), max(ez, abs(zs/zr-1)), npt+1
    assert abs(w*exact(0, 0, w)[0] - (1 - 2/(w*np.tanh(w)) + 2/w**2)) < 1e-12
assert ek < 1e-12 and ez < 1e-10   # zeta loses a factor of order y in the far tail
print(f"{npt} points vs 160 digits: max rel. err kappa {ek:.1e}, zeta {ez:.1e}")
for d in (1e-3, 1e-5, 1e-7):
    p, q = (d, 2*d, 1.5), (0.7, 2.2+d, 1.5)
    nk = abs(textbook(*map(np.float64, p), np)[0]/exact(*p)[0]-1); nz = abs(textbook(*map(np.float64, q), np)[1]/exact(*q)[1]-1)
    print(f"d={d:.0e} kappa(d,2d,1.5) rel.err naive {nk:.1e} stable {abs(stable(*p)[0]/exact(*p)[0]-1):.1e}")
    print(f"d={d:.0e} zeta(.7,2.2+d,1.5) rel.err naive {nz:.1e} stable {abs(stable(*q)[1]/exact(*q)[1]-1):.1e}")
assert nk > 1e-6 and nz > 1e-6

def grid(top, low, h):
    p = top*np.exp(-h*np.arange(int(np.ceil(np.log(top/low)/h)) + 1)); c = h*np.ones(p.size)
    c[:3] *= [3/8, 7/6, 23/24]; c[-1] += h/np.expm1(h)
    return p, c*p
p, c = grid(1e4, 1e-6, 1.0); err = c @ (np.tanh(p)/p) - np.log(4*np.exp(np.euler_gamma)*1e4/np.pi)
sM = mp.mpc(0, -2*mp.pi); Me = -mp.power(2, 1-sM)*mp.gamma(sM)*mp.altzeta(sM)
pred = float(2*mp.re(Me*mp.power(10000, -sM)))
assert abs(err - pred) < 2e-3*float(abs(Me))
print(f"int tanh(x)/x to 1e4, h=1: error {err:.5e}, predicted {pred:.5e}")
e2 = [abs(g[1] @ (1/(1+g[0])) - np.log(21.)) for g in (grid(20., 1e-7, .1), grid(20., 1e-7, .05))]
order = np.log2(e2[0]/e2[1]); assert 3.7 < order < 4.3
print(f"end-point order on int dx/(1+x) to 20: {order:.2f}")
p, c = grid(1e8, 1e-4, .2); w = 500.
z0 = 4*w*(zeta(arr(0), p, w) @ c)[0]; zss = 4*w*(zeta_ss(arr(1e-3), p, w) @ c)[0]
assert abs(z0 - (1-1/w)) < 1e-4 and abs(zss - 2) < 10/w
print(f"w=500 wide band: Z(0)/lam = {z0:.5f}, Z_SS(x=1e-3)/lam = {zss:.5f}")

psi = lambda e: np.where(e < 1e-8, 1.0, np.tanh(e)/np.maximum(e, 1e-8))
def dpsi(e):   # psi'(e)/e
    b = np.maximum(e, .02)
    return np.where(e < .02, -2/3 + 8*e**2/15 - 34*e**4/105 + 496*e**6/2835, (b*sech(b)**2 - np.tanh(b))/b**3)
for e in (1e-6, .0199, .0201, 2.):
    assert abs(dpsi(arr(e))[0]/float(mp.diff(lambda u: mp.tanh(u)/u, mp.mpf(e))/e) - 1) < 1e-11
def top(T, g, VZ, D=0.0):
    V, Z = VZ; d = np.sqrt(g[1]*psi(np.hypot(g[0], D)/(2*T))/(2*T*(1+Z)))
    ev, U = np.linalg.eigh(d[:, None]*V*d[None, :]); v = V @ (d*U[:, -1])/(1+Z)
    return ev[-1], v/v[np.argmin(g[0])]
tc = lambda g, mod: brentq(lambda T: top(T, g, mod(T, g))[0] - 1, .05, 10., xtol=1e-13)
res = lambda D, T, g, VZ: (1+VZ[1])*D - VZ[0] @ (g[1]*psi(np.hypot(g[0], D)/(2*T))*D/(2*T))
def jac(D, T, g, VZ):
    e = np.hypot(g[0], D)/(2*T)
    return np.diag(1+VZ[1]) - VZ[0]*(g[1]*(psi(e) + dpsi(e)*(D/(2*T))**2)/(2*T))[None, :]
def gap(T, g, VZ, shape):
    D = shape*brentq(lambda A: top(T, g, VZ, A*shape)[0] - 1, 1e-4, 100.)
    for it in range(1, 40):
        st = np.linalg.solve(jac(D, T, g, VZ), res(D, T, g, VZ)); D = D - st
        if abs(st).max() < 1e-12*abs(D).max(): return D, it
    raise AssertionError("Newton did not converge")
# BCS limit: constant attraction 0.2, cut-off 100 meV
gb = grid(100., 1e-4, .2); bcs = lambda T, g: (.2*np.ones((g[0].size,)*2), 0*g[0])
tb = tc(gb, bcs); db = gap(.05*tb, gb, bcs(0, gb), np.ones(gb[0].size))[0][-1]
assert abs(tb/(2*np.exp(np.euler_gamma)/np.pi*100*np.exp(-5)) - 1) < 1e-8 and abs(db*np.sinh(5)/100 - 1) < 1e-6
print(f"BCS check (V=0.2, cut-off 100 meV): Tc {tb:.7f} meV, gap {db:.7f} meV")

modes, mu, L, low = ((8., .4), (30., .6)), .3, 1e4, 1e-4
def model(T, g, kap=kappa, zet=zeta):
    x = g[0]/(2*T)
    return (sum(l*O/(2*T)*kap(x, x, O/(2*T)) for O, l in modes) - mu,
            sum(4*l*O/(2*T)*zet(x, x, O/(2*T)) @ (g[1]/(2*T)) for O, l in modes))
# second road: kernels by imaginary-time quadrature, Gauss-Legendre panels; prefactors, mode sum and solver routines are shared
def panels(edges, n):
    t, c = np.polynomial.legendre.leggauss(n); lo, hi = edges[:-1, None], edges[1:, None]
    return ((hi+lo)/2 + (hi-lo)/2*t).ravel(), ((hi-lo)/2*c).ravel()
eta, we = panels(np.r_[0, np.geomspace(1e-8, 1, 26)], 12); tau = 1 - eta
def kap_t(x, y, w):
    A = lambda v: np.exp(-v[:, None]*eta)*om(v[:, None]*tau)/om(v)[:, None]
    return (A(x)*(we*np.exp(-w*eta)*op(w*tau)/om(w))) @ A(y).T
def zet_t(x, y, w):
    X = x[:, None]; G = 0
    for a, ex in ((X+w, 0), (X-w, np.minimum(X, w))):
        b = abs(a); br = eta - 2*np.exp(-2*b)/op(b) + np.exp(-2*b*tau)*(np.tanh(b) + tau)
        G = G + np.sign(a)*2*np.exp(-b*eta - 2*ex)*br
    C = np.exp(-y[:, None]*eta)*op(y[:, None]*tau)/op(y)[:, None]
    return (G*we/(om(w)*om(X))) @ C.T/8
gr = panels(np.r_[0, np.geomspace(1e-3, L, 18)], 10); ref = lambda T, g: model(T, g, kap_t, zet_t)
Tref = tc(gr, ref)
for O, l in modes: print(f"mode: Omega {O:.0f} meV, lambda {l}")
print(f"mu {mu}, L {L:.0f} meV, xi_min {low:.0e} meV")
print(f"reference Tc ({gr[0].size} Gauss points): {Tref:.8f} meV")
for h in (1., .5, .2, .1):
    gh = grid(L, low, h); th = tc(gh, model)
    print(f"h={h}: {gh[0].size} points, Tc {th:.8f} meV, rel. dev. {th/Tref-1:.1e}")
g = grid(L, low, .2); Tc = tc(g, model); toK = 1e-3*qe/kB
assert abs(Tc/Tref - 1) < 1e-5 and abs(th/Tref - 1) < 1e-6
V, Z = model(Tc, g); shape = top(Tc, g, (V, Z))[1]
assert np.linalg.eigvalsh(V + mu)[0] > -1e-11
print(f"Tc = {Tc:.5f} meV = {Tc*toK:.3f} K; w = {modes[0][0]/2/Tc:.3f}, {modes[1][0]/2/Tc:.3f}")
print(f"at Tc: Z(0) {Z[-1]:.5f}, phonon N K(0,0) {-(V[-1, -1]+mu):.5f}, Z(L) {Z[0]:.5f}")
print(f"at Tc: D(L)/D(0) = {shape[0]:.5f}")
Tss = tc(g, lambda T, g: model(T, g, kappa, zeta_ss)); assert Tss < Tc
print(f"Tc with Z_SS: {Tss:.5f} meV = {Tss*toK:.3f} K")
with np.errstate(all='ignore'):
    x = g[0]/(2*Tc); bad = np.mean(~np.isfinite(textbook(x[:, None], x[None, :], modes[1][0]/(2*Tc), np)[0]))
assert bad > 0 and np.isfinite(V).all()
print(f"non-finite share of naive kappa matrix at Tc: {bad:.3f}")
for r in (.9, .7, .5, .3, .2):
    T = r*Tc; VZ = model(T, g); D, it = gap(T, g, VZ, shape); shape = D/D[-1]
    VR = ref(T, gr); guess = 1.05*np.interp(np.log(gr[0]), np.log(g[0][::-1]), D[::-1])
    Dr = root(res, guess, args=(T, gr, VR), tol=1e-12).x
    assert abs(res(Dr, T, gr, VR)).max() < 1e-9 and abs(D[-1]/Dr[0] - 1) < 3e-5
    print(f"T/Tc={r}: D(0) {D[-1]:.5f} (ref {Dr[0]:.5f}), D(L) {D[0]:.5f} meV, Newton steps {it}")
    if r == .5:
        J = jac(D, T, g, VZ); dv = 1e-5*np.cos(np.arange(D.size))
        fd = (res(D+dv, T, g, VZ) - res(D-dv, T, g, VZ))/2
        assert abs(J @ dv - fd).max() < 1e-7*abs(fd).max()
        lo_ev = np.linalg.eigvals(np.eye(D.size) - J/(1+VZ[1])[:, None]).real.min()
        P = D + 1e-8*(g[0] > 100)
        for _ in range(100): P = P - res(P, T, g, VZ)/(1+VZ[1])
        assert lo_ev < -1 and abs(P-D).max() > 1e-4
        print(f"  plain iteration: lowest eigenvalue {lo_ev:.4f}, 1e-8 kick -> {abs(P-D).max():.2e} meV")
i = np.where(D < 0)[0][-1]
node = np.exp(np.log(g[0][i]) - .2*D[i]/(D[i] - D[i+1]))
print(f"T/Tc=0.2: 2D(0)/Tc = {2*D[-1]/Tc:.4f}, Z(0) = {VZ[1][-1]:.5f}")
print(f"T/Tc=0.2: max D = {D.max():.5f} meV at grid point xi = {g[0][D.argmax()]:.3g} meV")
print(f"T/Tc=0.2: sign change near xi = {node:.0f} meV")
print("no test failed")
```

Output:

```
max rel. deviation from Matsubara sums: 4.2e-09
600 points vs 160 digits: max rel. err kappa 3.0e-14, zeta 1.5e-12
d=1e-03 kappa(d,2d,1.5) rel.err naive 2.8e-11 stable 2.2e-16
d=1e-03 zeta(.7,2.2+d,1.5) rel.err naive 4.1e-11 stable 3.3e-16
d=1e-05 kappa(d,2d,1.5) rel.err naive 1.8e-06 stable 0.0e+00
d=1e-05 zeta(.7,2.2+d,1.5) rel.err naive 9.6e-07 stable 1.1e-16
d=1e-07 kappa(d,2d,1.5) rel.err naive 2.1e-02 stable 2.2e-16
d=1e-07 zeta(.7,2.2+d,1.5) rel.err naive 2.8e-03 stable 2.2e-16
int tanh(x)/x to 1e4, h=1: error -1.19939e-05, predicted -1.19672e-05
end-point order on int dx/(1+x) to 20: 4.03
w=500 wide band: Z(0)/lam = 0.99800, Z_SS(x=1e-3)/lam = 1.99722
BCS check (V=0.2, cut-off 100 meV): Tc 0.7639928 meV, gap 1.3476506 meV
mode: Omega 8 meV, lambda 0.4
mode: Omega 30 meV, lambda 0.6
mu 0.3, L 10000 meV, xi_min 1e-04 meV
reference Tc (180 Gauss points): 0.67577111 meV
h=1.0: 20 points, Tc 0.67571958 meV, rel. dev. -7.6e-05
h=0.5: 38 points, Tc 0.67578146 meV, rel. dev. 1.5e-05
h=0.2: 94 points, Tc 0.67577132 meV, rel. dev. 3.2e-07
h=0.1: 186 points, Tc 0.67577112 meV, rel. dev. 1.7e-08
Tc = 0.67577 meV = 7.842 K; w = 5.919, 22.197
at Tc: Z(0) 0.90885, phonon N K(0,0) -0.83605, Z(L) 0.00106
at Tc: D(L)/D(0) = -0.53426
Tc with Z_SS: 0.48024 meV = 5.573 K
non-finite share of naive kappa matrix at Tc: 0.311
T/Tc=0.9: D(0) 0.69758 (ref 0.69758), D(L) -0.36959 meV, Newton steps 4
T/Tc=0.7: D(0) 1.10099 (ref 1.10098), D(L) -0.57388 meV, Newton steps 4
T/Tc=0.5: D(0) 1.27689 (ref 1.27689), D(L) -0.65555 meV, Newton steps 4
  plain iteration: lowest eigenvalue -1.7556, 1e-8 kick -> 6.63e+02 meV
T/Tc=0.3: D(0) 1.34339 (ref 1.34339), D(L) -0.68061 meV, Newton steps 4
T/Tc=0.2: D(0) 1.35658 (ref 1.35658), D(L) -0.68338 meV, Newton steps 3
T/Tc=0.2: 2D(0)/Tc = 4.0149, Z(0) = 0.97934
T/Tc=0.2: max D = 1.35658 meV at grid point xi = 8.36e-05 meV
T/Tc=0.2: sign change near xi = 100 meV
no test failed
```
